# Defect density of states from thermal admittance spectroscopy

A gap state adds to the capacitance of a junction if it can fill and empty in step with the applied signal. Deeper states are slower, so the fall of the capacitance with frequency maps the density of states in energy. For a layer of width $W$ with linear band bending and total potential drop $V$, the relation derived below is

$$N_t(E_\omega)=-\frac{1}{\xi_\omega^{2}}\,\frac{V}{qW}\,\frac{\omega}{kT}\,\frac{dC}{d\omega},\qquad E_\omega=kT\ln\frac{2\nu_0}{\omega},\qquad \xi_\omega=\frac{E_\omega-E_0}{qV}.\tag{1}$$

Here $N_t$ is the number of states per unit volume and energy, $C$ the capacitance per unit area, $\omega$ the angular frequency, $q$ the elementary charge, $k$ Boltzmann's constant, $T$ the temperature and $\nu_0$ the emission prefactor. The *demarcation energy* $E_\omega$ is a depth below the conduction-band edge. $E_0$ is the depth of the Fermi level at the contact that supplies the electrons, and $\xi_\omega$ is the distance of the responding states from that contact as a fraction of $W$.

Route A obtains (1) by driving the junction and solving Poisson's equation. Route B obtains it from the thermal noise of the short-circuited junction.

## The junction and its premises

The model is an undoped amorphous silicon layer of permittivity $\varepsilon$ that fills $0<x<W$. An $n^+$ contact at $x=0$ supplies electrons, and a metal contact at $x=W$ blocks them. Both contacts are equipotentials. The dc bias is zero, so the Fermi level $E_F$ is flat and $V$ is the built-in drop across the layer.

Energies are depths below the local conduction-band edge $E_C(x)$, which in the amorphous layer means the mobility edge. A state has depth $E$, and the Fermi level has depth

$$F(x)=E_C(x)-E_F=E_0+qV\xi,\qquad \xi=\frac{x}{W}.\tag{2}$$

Signals vary as $\exp(i\omega t)$. The admittance per unit area is $G+i\omega C$, so the ratio of charge amplitude to voltage amplitude is $C-iG/\omega$.

Five premises define the problem.

1. **Weak trapped charge.** The band edge stays linear as in (2), and the admittance is calculated to first order in $N_t$.
2. **Uniform, independent states.** $N_t(E)$ is the same at every $x$. Each state, whether a band-tail state or a dangling-bond level, has one transition: it is empty or holds one electron.
3. **One band, one prefactor.** The states exchange electrons with a nondegenerate conduction band and not with the valence band. A filled state emits at the rate $r_e=\nu_0\exp(-E/kT)$, with the same $\nu_0$ for all states.
4. **One reservoir.** The conduction electrons stay in equilibrium with the $n^+$ contact, none crosses the blocking contact, and their own charge is left out.
5. **Smoothness.** $N_t$ and $\xi^2$ change little when $E$ and $F$ move a few $kT$ from $E_\omega$, and farther away they do not grow enough to outweigh the decaying kernels derived below. $E_\omega$ lies many $kT$ inside the range from $E_0$ to $E_0+qV$.

The equilibrium occupation of a state is $f=1/\{1+\exp[(F-E)/kT]\}$. An empty state captures an electron at a rate $r_c$ proportional to the local electron density. Detailed balance, $r_c(1-f)=r_ef$, fixes this rate as $r_c=\nu_0\exp(-F/kT)$. The probability $p$ that the state is filled obeys

$$\frac{dp}{dt}=r_c(1-p)-r_e\,p,\tag{3}$$

so it relaxes to $f=r_c/(r_c+r_e)$ with the time constant

$$\tau=\frac{1}{r_c+r_e}=\frac{f}{r_c}=\frac{1-f}{r_e}.\tag{4}$$

> **Predict.** A state lies at the Fermi level. Does it relax at its emission rate, or faster?

It relaxes twice as fast, because $E=F$ makes $r_c$ equal to $r_e$: $1/\tau=2\nu_0\exp(-E/kT)$. Setting $\omega\tau=1$ gives $E=E_\omega$, which accounts for the factor 2 in (1). By (2), a state of this depth meets the Fermi level at $x_\omega=\xi_\omega W$.

## Route A: drive the junction and solve for the field

### A1. The response at one position

Apply a small voltage $\delta U$ to the blocking contact, with the $n^+$ contact grounded. Let $\delta\psi(x)$ be the resulting change of potential. The band edge and the states move together by $-q\,\delta\psi$, while premise 4 holds the electron Fermi level fixed. Thus $E$ and $r_e$ are unchanged, $F$ falls by $q\,\delta\psi$, and $r_c$ rises by $r_c\,q\,\delta\psi/kT$ to first order.

> **Predict.** Which states change their occupation most in a slow signal: the full ones, the empty ones or the half-filled ones?

Put $p=f+\delta p$ in (3) and keep the linear terms:

$$i\omega\,\delta p=r_c(1-f)\frac{q\,\delta\psi}{kT}-\frac{\delta p}{\tau}.$$

With $r_c\tau=f$ from (4), the solution is

$$\delta p=\frac{f(1-f)}{1+i\omega\tau}\,\frac{q\,\delta\psi}{kT}.$$

The factor $f(1-f)$ peaks at $f=1/2$, so the half-filled states respond most. Each added electron carries the charge $-q$. Summing over depths gives the charge density $\delta\rho=-q^2\chi\,\delta\psi$, where

$$\chi(x,\omega)=\int N_t(E)\,\frac{f(1-f)}{1+i\omega\tau}\,\frac{dE}{kT}.\tag{5}$$

### A2. From local charge to terminal charge

Poisson's equation for the signal, with primes denoting derivatives in $x$, is

$$\varepsilon\,\delta\psi''=q^2\chi\,\delta\psi,\qquad \delta\psi(0)=0,\qquad \delta\psi(W)=\delta U.$$

The charge per unit area on the blocking contact is $\delta Q=\varepsilon\,\delta\psi'(W)$.

> **Predict.** Two equal sheets of responding states lie at $W/2$ and just inside $W$. Do they add equally to the capacitance? If not, in what ratio?

Multiply Poisson's equation by $x$ and integrate over the layer. Integration by parts turns the left side into $\varepsilon W\delta\psi'(W)-\varepsilon\,\delta U$, so

$$\frac{\delta Q}{\delta U}=\frac{\varepsilon}{W}+q^2\int_0^W \xi\,\chi\,\frac{\delta\psi}{\delta U}\,dx.\tag{6}$$

The integral is already of first order in $N_t$. By premise 1, $\delta\psi$ inside it may be replaced by the potential of the empty layer, $\xi\,\delta U$:

$$C-\frac{iG}{\omega}=\frac{\varepsilon}{W}+q^2\int_0^W \xi^2\,\chi(x,\omega)\,dx.\tag{7}$$

The sheet at $W/2$ adds a quarter as much as the other. One factor $\xi$ is the share of the signal that reaches the sheet, and the other is the share of its charge that appears on the blocking contact.

A constant real $\chi$ checks this weight. With $\kappa^2=q^2\chi/\varepsilon$, Poisson's equation gives $\delta\psi=\delta U\sinh\kappa x/\sinh\kappa W$, and hence

$$C=\varepsilon\kappa\coth\kappa W=\frac{\varepsilon}{W}+\frac{q^2\chi W}{3}+\dots$$

The fraction $1/3$ is the mean of $\xi^2$ over the layer, as (7) requires.

### A3. The edge of the responding region

At fixed $x$, use $f$ as the integration variable in (5). Its differential is $df=f(1-f)\,dE/kT$, and (4) gives $\omega\tau=af$ with

$$a=\frac{\omega}{r_c}=2\exp\frac{F(x)-E_\omega}{kT}.$$

For a constant density of states the real part of (5) is then

$$\operatorname{Re}\chi=N_t\int_0^1\frac{df}{1+a^2f^2}=N_t\,\Theta(a),\qquad \Theta(a)=\frac{\arctan a}{a}.\tag{8}$$

The function $\Theta$ falls from 1 at small $a$ to 0 at large $a$. Since $a$ grows exponentially with $x$, the layer divides into a responding region next to the $n^+$ contact and a frozen region beyond it. The edge between them lies near $x_\omega$, where $a=2$.

> **Predict.** When $\ln\omega$ increases by one, which way does the edge move, and how far?

The demarcation energy decreases by $kT$. The slope of $F(x)$ is $qV/W$, so the edge moves toward the $n^+$ contact by

$$\ell=\frac{kT\,W}{qV}.$$

### A4. The capacitance lost at the edge

The frequency dependence of (5) comes from states with $\omega\tau$ near one and an appreciable $f(1-f)$. For these, both $E$ and $F$ lie within a few $kT$ of $E_\omega$. By premise 5, the constant density in (8) may therefore be taken as $N_t(E_\omega)$ when the slope is calculated. Because $a$ is proportional to $\omega$, differentiating (7) gives

$$-\omega\frac{dC}{d\omega}=q^2N_t(E_\omega)\int_0^W\xi^2K(a)\,dx,\qquad K(a)=-a\frac{d\Theta}{da}=\frac{\arctan a}{a}-\frac{1}{1+a^2}.$$

The kernel $K$ vanishes as $2a^2/3$ at small $a$ and as $\pi/(2a)$ at large $a$, so it is concentrated within a few $\ell$ of $x_\omega$. Premise 5 lets us replace $\xi^2$ by $\xi_\omega^2$ and extend the limits to infinity. With $dx=\ell\,d\ln a$, the remaining integral is

$$\int K\,dx=\ell\,[\Theta(0)-\Theta(\infty)]=\ell.$$

The slope is therefore

$$-\omega\frac{dC}{d\omega}=q^2\ell\,\xi_\omega^2N_t(E_\omega)=\frac{qW\,kT}{V}\,\xi_\omega^2N_t(E_\omega).\tag{9}$$

Solving for $N_t$ gives (1). The capacitance falls with frequency, so the minus sign in (1) makes the density positive.

## Route B: short the junction and count its fluctuations

### B1. The charge signal of one capture

Join the contacts by a wire and apply no signal. The states fill and empty at random, and each event moves charge through the wire.

> **Predict.** An electron leaves the $n^+$ contact and is captured at $x$. How much charge passes through the wire?

Green's reciprocity theorem relates two electrostatic configurations in the same linear dielectric. The charges of the first, multiplied by the potentials of the second, have the same sum as the charges of the second multiplied by the potentials of the first.

In the first configuration, a charge $-q$ sits at $x$, both contacts are grounded, and the blocking contact carries the induced charge $Q_1$. In the second, the layer is empty and the blocking contact is at potential $U$, so the potential at $x$ is $\xi U$. The charges of the second configuration lie on the contacts, which are at zero potential in the first. Hence

$$-q\,\xi U+Q_1U=0,\qquad Q_1=q\xi.$$

No electron crosses the blocking contact, so this charge arrives through the wire.

### B2. The correlation of the charge

The occupation $n$ of one state is 0 or 1, with mean $f$. If the state is filled at time zero, (3) gives the probability that it is filled at a later time $t$ as $f+(1-f)\exp(-t/\tau)$. Multiply by the probability $f$ of the initial condition and subtract $f^2$. The correlation is even in $t$ in a stationary state, so the fluctuation $\delta n=n-f$ obeys

$$\overline{\delta n(0)\,\delta n(t)}=f(1-f)\exp(-|t|/\tau).$$

The bar denotes the equilibrium average. The states are independent, so their correlations add, each multiplied by $Q_1^2$. The correlation of the contact charge, divided by the junction area, is

$$\Phi(t)=q^2\int_0^Wdx\int dE\;\xi^2N_t(E)\,f(1-f)\exp(-|t|/\tau).\tag{10}$$

### B3. Sorting the states by relaxation time

> **Predict.** If $\xi^2N_t$ were constant, would the charge variance be spread evenly over $\tau$, over $1/\tau$ or over $\ln\tau$?

Label each state by $\tau$ and $f$ in place of $E$ and $x$. Inverting (4) gives

$$E=kT\ln\frac{\nu_0\tau}{1-f},\qquad F=kT\ln\frac{\nu_0\tau}{f}.\tag{11}$$

Both have the derivative $kT$ with respect to $\ln\tau$. Their derivatives with respect to $f$ are $kT/(1-f)$ and $-kT/f$. The Jacobian is therefore

$$dE\,dF=\frac{(kT)^2}{f(1-f)}\,df\,d\ln\tau,$$

and it cancels the factor $f(1-f)$ in (10). With $dx=W\,dF/(qV)$,

$$\Phi(t)=\int D(\tau)\exp(-|t|/\tau)\,d\ln\tau,\qquad D(\tau)=\frac{qW(kT)^2}{V}\int_0^1\xi(F)^2N_t(E)\,df.\tag{12}$$

Here $\xi(F)=(F-E_0)/(qV)$ inside the layer, and the integrand is zero where (11) points outside the layer or outside the gap. The function $D$ is the variance per unit of $\ln\tau$. For constant $\xi^2N_t$ it is constant as long as $kT\ln(2\nu_0\tau)$ lies many $kT$ inside the range from $E_0$ to $E_0+qV$. Within that range the variance is spread evenly over $\ln\tau$.

### B4. From noise to conductance

By the Wiener–Khinchin theorem, the one-sided spectrum of the charge, per unit area and per unit of ordinary frequency, is

$$S_Q(\omega)=4\int_0^\infty\Phi(t)\cos\omega t\,dt=4\int D(\tau)\,\frac{\tau}{1+\omega^2\tau^2}\,d\ln\tau.$$

The current in the wire has the spectrum $\omega^2S_Q$. Nyquist's theorem, valid in thermal equilibrium for $\hbar\omega\ll kT$, equates this to $4kT\,G$. Thus

$$G(\omega)=\frac{1}{kT}\int D(\tau)\,\frac{\omega^2\tau}{1+\omega^2\tau^2}\,d\ln\tau.\tag{13}$$

### B5. From conductance to capacitance

> **Predict.** The noise has fixed $G$ at every frequency. How much freedom is left in $C(\omega)$?

One additive constant is left. For a causal linear response with a finite high-frequency capacitance $C_\infty$, the Kramers–Kronig relation is

$$C(\omega)-C_\infty=\frac{2}{\pi}\,\mathrm P\!\int_0^\infty\frac{G(\omega')}{\omega'^2-\omega^2}\,d\omega',$$

where P denotes the principal value. Insert (13), and for each $\tau$ put $y=\omega'\tau$ and $b=\omega\tau$. The integrand in $y$ separates as

$$\frac{y^2}{(1+y^2)(y^2-b^2)}=\frac{1}{1+b^2}\left[\frac{1}{1+y^2}+\frac{b^2}{y^2-b^2}\right].$$

The first term in the bracket integrates to $\pi/2$. The second has zero principal value, because its antiderivative $(b/2)\ln|(y-b)/(y+b)|$ vanishes at both ends. Hence

$$C(\omega)=C_\infty+\frac{1}{kT}\int\frac{D(\tau)}{1+\omega^2\tau^2}\,d\ln\tau.$$

Differentiation removes the constant. With $s=\ln\omega\tau$, applying $-\omega\,d/d\omega$ to $1/(1+\omega^2\tau^2)$ gives $1/(2\cosh^2s)$. Inserting $D$ from (12) yields

$$-\omega\frac{dC}{d\omega}=\frac{qW\,kT}{V}\int_{-\infty}^{\infty}\frac{ds}{2\cosh^2s}\int_0^1df\;\xi(F)^2N_t(E),\tag{14}$$

where (11) now reads

$$E=E_\omega+kT\,[s-\ln 2(1-f)],\qquad F=E_\omega+kT\,[s-\ln 2f].\tag{15}$$

The logarithms in (15) act on the whole products $2(1-f)$ and $2f$. The weights in $s$ and in $f$ each have unit area, so the double integral in (14) is an average. At its central point, $s=0$ and $f=1/2$, both $E$ and $F$ equal $E_\omega$. Premise 5 replaces the average by $\xi_\omega^2N_t(E_\omega)$, and solving for $N_t$ gives (1) again.

## What each route assumes

> **Predict.** Could the agreement of the two routes reveal an error in the emission law of premise 3?

It could not, because both start from the same premises and the same kinetics, (3) and (4). Their agreement checks the electrostatic weight and the counting of states. The routes differ in what they add and in where the premises enter.

| | Route A | Route B |
|---|---|---|
| State of the junction | Periodic steady state with $q\lvert\delta U\rvert\ll kT$ | Thermal equilibrium with shorted contacts |
| General laws | Poisson's equation | Reciprocity, Wiener–Khinchin, Nyquist with $\hbar\omega\ll kT$, Kramers–Kronig |
| Use of (3) | Equation for the mean occupation | Equation for a conditional probability |
| Premise 1 | The signal potential is that of the empty layer | States neither screen nor influence one another |
| Premise 4 | The electron Fermi level follows the $n^+$ contact | Each captured electron comes from the $n^+$ contact |
| Origin of $\xi^2$ | Share of the voltage times share of the charge | Square of the charge per event |
| Premise 5 | Used for the energy integral, then for the position integral | Used once, in the last step |

Route A needs no statement about fluctuations, and its equation (6) holds before the expansion in $\chi$ is made. Route B needs no driven solution, and its equation (14) holds without premise 5.

### The form with unit weight

Setting $\xi_\omega=1$ in (1) defines an apparent density,

$$N_{\rm app}(E_\omega)=-\frac{V}{qW}\,\frac{\omega}{kT}\,\frac{dC}{d\omega}=\xi_\omega^2\,N_t(E_\omega).\tag{16}$$

This form needs no value of $E_0$. It approaches $N_t$ under the further premise that the responding states lie close to the blocking contact, $W-x_\omega\ll W$. Elsewhere in the layer it is smaller than $N_t$ by the factor $\xi_\omega^2$.

### The energy resolution

Equation (14) shows which depths contribute at one frequency. Under its weights, $s$ has mean 0 and variance $\pi^2/12$, while $-\ln(1-f)$ is independent of $s$ and has mean 1 and variance 1. By (15), the sampled depth has the mean $E_\omega+(1-\ln2)kT$ and the standard deviation $kT\sqrt{1+\pi^2/12}$. The offset is 0.307 $kT$ and the width is 1.35 $kT$.

> **Predict.** A band tail falls as $\exp(-E/E_b)$, with decay energy $E_b$. Does the averaging change its logarithmic slope, its height or both?

Hold the weight at $\xi_\omega^2$, extend the exponential over all depths, and put $\beta=kT/E_b$. By (15), the tail separates into $\exp(-E_\omega/E_b)$ times a function of $s$ times a function of $f$. Equation (1) then returns the true tail multiplied by

$$M=\int_{-\infty}^{\infty}\frac{\exp(-\beta s)}{2\cosh^2s}\,ds\int_0^1[2(1-f)]^\beta\,df=\frac{\pi\beta/2}{\sin(\pi\beta/2)}\,\frac{2^\beta}{1+\beta}.\tag{17}$$

The integral over $s$ converges for $\beta<2$. Since $M$ does not depend on $E_\omega$, the height changes and the logarithmic slope is preserved.

### The energy scale

Both routes take $\nu_0$ as known. It can be found by changing the temperature, under the further premise that $\nu_0$, $E_0$, $V$ and $N_t$ do not depend on $T$. By (15), the sampled $F$ has the same mean as the sampled $E$. To first order in $kT$, (14) therefore makes $N_{\rm app}(E_\omega)$ equal to $\xi(E)^2N_t(E)$ at $E=E_\omega+(1-\ln2)kT$. A peak of this product at the depth $E_p$, broad compared with $kT$, then gives a peak of $N_{\rm app}$ at the angular frequency $\nu_0\exp(1-E_p/kT)$. If it lies at $\omega_1$ for $T_1$ and at $\omega_2$ for $T_2$, then

$$E_p=\frac{kT_1T_2}{T_2-T_1}\ln\frac{\omega_2}{\omega_1},\qquad \nu_0=\omega_1\exp\left(\frac{E_p}{kT_1}-1\right).$$

## A model with a band tail and dangling bonds

All junction and defect parameters in this section are assumed, and the results belong to the model. The layer has $W$ = 100 nm, relative permittivity 12, $V$ = 0.7 V, $E_0$ = 0.2 eV and $\nu_0$ = 10¹² s⁻¹. For $E>0$ its density of states is an exponential tail plus a Gaussian dangling-bond band,

$$N_t(E)=N_b\exp\left(-\frac{E}{E_b}\right)+N_d\exp\left[-\frac{(E-E_d)^2}{2\sigma^2}\right].$$

The tail has $N_b$ = 10²⁰ cm⁻³ eV⁻¹ and $E_b$ = 40 meV. The dangling-bond band has $N_d$ = 10¹⁶ cm⁻³ eV⁻¹, $E_d$ = 0.65 eV and $\sigma$ = 0.08 eV. Every state is taken to be neutral when empty.

At 300 K the thermal energy is 25.9 meV and the length $\ell$ is 3.69 nm. The geometric capacitance $\varepsilon/W$ is 106 nF/cm².

> **Predict.** The model has more states at the depth 0.35 eV, in the tail, than at 0.65 eV, the dangling-bond peak. Which depth gives the steeper capacitance slope?

The slopes in the table come from differentiating (7) and integrating numerically over depth and position, without premise 5. They are then converted to densities by (1) and by (16). All three densities are in cm⁻³ eV⁻¹.

| $E_\omega$ (eV) | $\omega/2\pi$ (Hz) | $-\omega\,dC/d\omega$ (pF/cm²) | $\xi_\omega^2$ | Model $N_t$ | $N_t$ from (1) | $N_{\rm app}$ |
|---|---|---|---|---|---|---|
| 0.35 | 4.20 × 10⁵ | 53.7 | 0.0459 | 1.59 × 10¹⁶ | 1.98 × 10¹⁶ | 9.08 × 10¹⁴ |
| 0.45 | 8770 | 18.5 | 0.128 | 1.74 × 10¹⁵ | 2.45 × 10¹⁵ | 3.12 × 10¹⁴ |
| 0.55 | 183 | 82.9 | 0.250 | 4.69 × 10¹⁵ | 5.60 × 10¹⁵ | 1.40 × 10¹⁵ |
| 0.65 | 3.83 | 235 | 0.413 | 1.00 × 10¹⁶ | 9.60 × 10¹⁵ | 3.97 × 10¹⁵ |
| 0.75 | 0.0801 | 161 | 0.617 | 4.58 × 10¹⁵ | 4.40 × 10¹⁵ | 2.72 × 10¹⁵ |

The dangling-bond peak gives the steeper slope. The tail states meet the Fermi level close to the $n^+$ contact, where $\xi^2$ is small. The apparent density therefore ranks the two depths in the wrong order, and (1) restores the right one.

The remaining differences between (1) and the model come from the averaging in (14). At the dangling-bond peak, (1) returns 0.96 times the model value. In the second row, which lies in the valley between the two bands, it returns 1.41 times the model value, the largest relative departure in the table. In the first row the ratio is 1.25. This exceeds the factor $M$ = 1.14 from (17) because $\xi^2$ also varies across the sampled range.

> **Predict.** Where in the layer does a given trapped charge produce the largest potential, and so test premise 1 most severely?

With both contacts held at fixed potential, a sheet of unit charge per area at $x'$ produces the potential $g/\varepsilon$ at $x$. Here $g=x_<(W-x_>)/W$, and $x_<$ and $x_>$ are the smaller and the larger of $x$ and $x'$. Both $g$ and $g\,x'/x$ are at most $x'(W-x')/W$, which is largest in the middle of the layer.

Let $n_t(x)=\int N_tf\,dE$ be the trapped electron density. To first order, the bound on $g$ limits the displacement of the band edge from the straight line (2) to $\Delta$. The bound on $g\,x'/x$, together with $|\chi(x,\omega)|\le\chi(x,0)$, limits the relative correction to the signal potential $\xi\,\delta U$ to $\eta$. These limits are

$$\Delta=\frac{q^2}{\varepsilon}\int_0^W\frac{x(W-x)}{W}\,n_t(x)\,dx,\qquad \eta=\frac{q^2}{\varepsilon}\int_0^W\frac{x(W-x)}{W}\,\chi(x,0)\,dx.$$

The model gives $\Delta$ = 6.1 meV and $\eta$ = 0.074. To first order in $N_t$, its band edge is thus linear to within less than $kT$, and its signal potential differs from that of the empty layer by less than a tenth.